# Does an open dilute HF bath weaken as it evaporates?

**Question**

We strip thermal oxide from silicon wafers in an open tank of 1 wt% hydrofluoric acid. The tank sometimes stands for days between uses. I was told that it weakens because HF is volatile and escapes as vapour, so we should top it up with fresh acid. But water evaporates too. Which effect wins, does the azeotrope matter, and does the humidity of the room change the answer?

**Answer**

Your bath loses HF, but at ordinary room humidity, with bath and air at the same temperature, it loses proportionally more water, so it becomes stronger. Cooling by evaporation narrows the margin, as discussed at the end. In dry air, and with equal gas-transfer coefficients for the two vapours, this holds up to the azeotropic composition. In humid air the changeover lies lower, and "below the azeotrope" is no longer a sufficient condition.

**What has to be compared**

Let \(n_F\) and \(n_w\) be the moles of HF and water in the liquid, \(n=n_F+n_w\), and \(x=n_F/n\). Here \(n_F\) counts all dissolved HF, ionized or not. For now there is no etching and no refilling, and the liquid is well mixed.

If a small amount of liquid evaporates and a fraction \(y\) of the departing molecules is HF, then \(dn_F=y\,dn\), with \(dn<0\). Since \(n_F=xn\),
\[
x\,dn+n\,dx=y\,dn
\quad\Longrightarrow\quad
\frac{dx}{d\ln n}=y-x .
\]
As \(n\) falls, \(x\) rises if \(y<x\). The presence of HF in the vapour does not settle the matter; its share of the vapour must be compared with its share of the liquid.

The same criterion applies to the mass fraction
\[
w=\frac{xM_F}{xM_F+(1-x)M_w},\qquad
\frac{dw}{dx}=\frac{M_FM_w}{[xM_F+(1-x)M_w]^2}>0,
\]
where \(M_F\) and \(M_w\) are the molar masses. So \(w\) and \(x\) rise or fall together.

**Why the azeotrope divides the two behaviours in dry air**

Take an ideal vapour in equilibrium with the liquid surface at fixed temperature. Each chemical potential is then a constant plus \(RT\ln p_i\). The Gibbs–Duhem relation, with the very small effect of vapour pressure on the liquid's chemical potentials neglected, reads
\[
x\,d\ln p_F+(1-x)\,d\ln p_w=0. \tag{1}
\]
Let \(p=p_F+p_w\), and let \(y\) now be the equilibrium vapour fraction, so that \(p_F=yp\) and \(p_w=(1-y)p\). Substitution gives
\[
d\ln p+\frac{x}{y}\,dy-\frac{1-x}{1-y}\,dy=0,
\]
and, over a common denominator,
\[
\frac{d\ln p}{dy}
=\frac{(1-x)y-x(1-y)}{y(1-y)}
=\frac{y-x}{y(1-y)}. \tag{2}
\]

We also need the sign of \(dy/dx\). From (1), \(d\ln p_w=-x\,d\ln p_F/(1-x)\), so
\[
d\ln\frac{y}{1-y}=d\ln p_F-d\ln p_w
=\frac{d\ln p_F}{1-x}.
\]
In a stable liquid the chemical potential of HF rises with \(x\). Hence \(p_F\) and \(y\) rise as well.

HF and water form an azeotrope at a minimum of vapour pressure, which at fixed pressure appears as a maximum of boiling temperature. On the dilute side of that minimum \(p\) falls as \(x\) rises. Equation (2) then requires \(y<x\): the vapour is poorer in HF than the liquid. Beyond the minimum the sign reverses.

This is a statement about equilibrium vapour. It carries over to evaporation into dry, HF-free air if both vapours have the same gas-transfer coefficient. Room air needs a further step, because it already contains water.

**A model with numbers**

A simple form for the HF pressure, meant for the composition range used here, is
\[
p_F=Hxe^{bx}. \tag{3}
\]
\(H\) sets the volatility at high dilution, and \(b\) describes how quickly HF becomes more volatile per mole as the acid gets stronger. The water pressure cannot be chosen separately. Since \(d\ln p_F=(1/x+b)\,dx\), equation (1) gives
\[
d\ln p_w=-\frac{1+bx}{1-x}\,dx
=\left[b-\frac{1+b}{1-x}\right]dx .
\]
Integration from pure water, where \(p_w=p_0\), yields
\[
p_w=p_0(1-x)^{1+b}e^{bx}. \tag{4}
\]
The volatility of HF relative to water is therefore
\[
\frac{p_F/x}{p_w/(1-x)}=\frac{H}{p_0(1-x)^b}. \tag{5}
\]
It equals one at the azeotrope,
\[
x_{\rm az}=1-\left(\frac{H}{p_0}\right)^{1/b}.
\]

I take round values at 298 K: \(p_0=24\) Torr, \(H=3\) Torr and \(b=4.5\). They are rough values for aqueous HF, not a fit to data. They give
\[
x_{\rm az}=1-(3/24)^{1/4.5}=0.370,
\]
or 39.5 wt%. In the dilute limit of this model the relative volatility is \(3/24=1/8\): HF leaves one eighth as readily as water, mole for mole. At 1 wt%, \(x=0.0090\), while the equilibrium vapour has \(y=0.0012\).

**What room humidity changes**

Let the incoming air contain no HF and have relative humidity \(\varphi\), referred to pure water at the bath temperature. For now air and bath are at the same temperature. With gas-transfer coefficients \(k_F\) and \(k_w\), the outward molar fluxes are
\[
J_F=\frac{k_Fp_F}{RT},\qquad
J_w=\frac{k_w(p_w-\varphi p_0)}{RT}.
\]
Water vapour in the room holds back the loss of water but not that of HF.

For a surface area \(A\), \(\dot n_F=-AJ_F\) and \(\dot n=-A(J_F+J_w)\). Differentiating \(x=n_F/n\),
\[
\frac{dx}{dt}=\frac{\dot n_F-x\dot n}{n}
=\frac{A}{n}\left[xJ_w-(1-x)J_F\right].
\]
With \(\kappa=k_F/k_w\) and equations (3) and (4), this becomes
\[
\frac{dx}{dt}=\frac{k_wAp_0}{nRT}\,x\,[\varphi_c(x)-\varphi], \tag{6}
\]
\[
\varphi_c(x)=(1-x)e^{bx}\left[(1-x)^b-\frac{\kappa H}{p_0}\right]. \tag{7}
\]
The bath strengthens if \(\varphi<\varphi_c\) and weakens if \(\varphi>\varphi_c\). For \(\varphi=0\) and \(\kappa=1\) the changeover is the azeotrope, as it should be.

The derivative of (7) is
\[
\varphi_c'=-e^{bx}\left\{(1-x)^b(1+bx)+\frac{\kappa H}{p_0}\,[b(1-x)-1]\right\}.
\]
It is negative for \(x<1-1/b=0.78\), which covers all the compositions considered here. So stronger acid tolerates less humidity. It also follows that the crossover \(\varphi_c(x^*)=\varphi\) attracts the composition: a weaker bath strengthens towards it and a stronger bath weakens towards it.

With \(\kappa=1\), the limit is 86% humidity at 1 wt% and 27% at 30 wt%. Equation (7) tends to 87.5% as \(x\to0\), but (3) fails at extreme dilution: there most of the HF is ionized, its pressure falls faster than \(x\), and the true limit is higher. At 45% humidity the crossover is at 22.8 wt%, far below the azeotrope.

The case of 30 wt% acid shows the difference. Its partial pressures are \(p_F=2.92\) Torr and \(p_w=13.96\) Torr. In dry air HF makes up 17% of the departing molecules, less than its 28% share of the liquid, so the bath strengthens. At 45% humidity the driving pressure for water drops to \(13.96-10.8=3.16\) Torr. The HF share of the net loss becomes
\[
\frac{2.92}{2.92+3.16}=0.48,
\]
and the bath weakens, although it is below its azeotrope.

The belief about weakening is therefore right for some baths. For 49 wt% acid in the same room, the model gives \(p_w=6.28\) Torr, below the 10.8 Torr of water in the air. That acid loses HF and takes up water at the same time.

**Your 1 wt% bath over a week**

Take 30 kg of acid with a 0.10 m² surface, \(k_w=5\) mm/s, \(\kappa=1\), 45% humidity, and bath and air both held at 298 K. The initial driving pressures are
\[
p_w-\varphi p_0=23.78-10.80=12.98\ \text{Torr},
\qquad p_F=0.0282\ \text{Torr}.
\]
HF is about 0.22% of the departing molecules but 0.90% of those in the liquid.

Integrating the two mole balances over seven days gives these losses:

- Water: 3.80 kg, or 12.8% of the initial water.
- HF: 0.483 mol out of 14.996 mol, or 3.2%.

The remaining HF is 14.513 mol, and the remaining liquid has a mass of 26.19 kg. Hence
\[
w=\frac{14.513\times0.020006\ \text{kg}}{26.19\ \text{kg}}
=0.0111 .
\]
The strength has risen from 1.00 to 1.11 wt%, a relative gain of 11%, while the amount of HF in the tank has fallen.

The dilute limit shows where this number comes from. For \(x\ll1\), \(x\simeq n_F/n_w\), \(p_F\simeq Hx\) and \(p_w\simeq p_0\). Dividing the two loss rates gives
\[
\frac{dn_F}{dn_w}=\alpha\frac{n_F}{n_w},\qquad
\alpha=\frac{\kappa H}{p_0(1-\varphi)} .
\]
Thus \(n_F\propto n_w^\alpha\), and
\[
\frac{n_F}{n_w}\propto n_w^{\alpha-1}. \tag{8}
\]
Here \(\alpha=3/(24\times0.55)=0.227\). With 87.2% of the water left, the ratio of HF to water grows by \(0.872^{-0.773}=1.112\). The full integration gives 1.110.

Equation (8) also shows the second limit. As \(\varphi\) approaches one, water loss slows and \(\alpha\) grows. Once \(\alpha>1\), a dilute bath that still follows (3) weakens. At 95% humidity your 1 wt% bath would fall to 0.98 wt% in a week, with the other settings unchanged.

**What this does to the oxide**

Etching depends on the dissolved fluoride species, so we should ask how they respond to a higher total concentration. Let \(h=[\mathrm{HF}]\) and \(f=[\mathrm{F^-}]\), and consider
\[
\mathrm{HF\rightleftharpoons H^++F^-},\qquad
\mathrm{HF+F^-\rightleftharpoons HF_2^-},
\]
with constants \(K_a\) and \(K\). Activity corrections are left out. Charge balance gives \([\mathrm{H^+}]=f+Khf\), so \(K_ah=f^2(1+Kh)\) and
\[
f=\sqrt{\frac{K_ah}{1+Kh}} .
\]
The total HF concentration is \(c=h+f+2Khf\), since each \(\mathrm{HF_2^-}\) contains two fluorines. Setting \(u=Kh\),
\[
\frac{c-h}{h}=\sqrt{K_aK\left[4+\frac{1}{u(1+u)}\right]},
\qquad
\frac{[\mathrm{HF_2^-}]}{h}=\sqrt{\frac{K_aK\,u}{1+u}} .
\]
The first ratio falls as \(h\) rises, so molecular HF grows at least in proportion to \(c\). The second ratio rises, so \(\mathrm{HF_2^-}\) grows faster still.

With rough constants \(K_a=6.8\times10^{-4}\) mol/L and \(K=4\) L/mol, and a solution density of 1 kg/L, the week's evaporation raises HF from 0.452 to 0.501 mol/L and \(\mathrm{HF_2^-}\) from 0.0189 to 0.0213 mol/L. These are gains of 11% and 13%.

Suppose that the etch rate is a sum of terms, each growing at least in proportion to one of these two concentrations, and that temperature, stirring and dip time are held fixed. Then a dip that removed 100 nm of oxide removes at least about 111 nm after the week. The danger in a timed etch is over-etching. This figure is for a bath held at 298 K; an unheated bath drifts less, as shown below.

Etching itself does weaken the bath:
\[
\mathrm{SiO_2+6HF\rightarrow H_2SiF_6+2H_2O}.
\]
As a measure of load, take the oxide area of fifty 300 mm wafers, each losing 100 nm from both faces. After the week this bath is too shallow to cover upright wafers of that size, but about 110 wafers of 200 mm carry the same area. With an oxide density of 2200 kg/m³ and a molar mass of 0.0601 kg/mol, the HF used is
\[
6\times\frac{50\times2\pi(0.15)^2\times10^{-7}\times2200}{0.0601}
=0.155\ \text{mol}.
\]
Returning the evaporated bath to 1 wt% free HF would take a consumption of 1.41 mol, or about nine such batches. With dry wafers and no other losses, fewer batches leave the free HF above 1 wt%, and more leave it below. This is not the number that keeps the etch rate constant. The product \(\mathrm{H_2SiF_6}\) is a strong acid and suppresses \(\mathrm{HF_2^-}\): if it is fully ionized, the equilibria above put \(\mathrm{HF_2^-}\) back at its starting concentration after only about three batches. Rinse water carried in on wet wafers dilutes the bath further.

**How to top it up**

If the bath has only evaporated, the liquid that restores it contains what was lost: 3.80 kg of water and \(0.483\times20.0=9.7\) g of HF. That is acid of about 0.25 wt%. Refilling to 30 kg with 1 wt% acid instead returns 38 g of HF and leaves the bath at about 1.09 wt%. These figures hold for the conditions above. A bath that has also etched wafers needs a concentration measurement, because its two changes have opposite signs.

**How far to trust the numbers for a real tank**

A week without a lid or a bath change is a long exposure, chosen to make the drift visible. The model azeotrope of 39.5 wt% at 298 K is close to the roughly 38 wt% known for boiling at atmospheric pressure, although the two need not coincide. The amount lost depends directly on \(k_w\), and so on the airflow over your tank.

The assumption most likely to fail is that of equal temperatures. An unheated, insulated bath cools until heat from the air supplies the evaporation. With equal transfer factors for heat and vapour, and neglecting thermal radiation from the room, which would keep the bath somewhat warmer,
\[
Pc_p(T_{\rm air}-T_b)=L\,[p_s(T_b)-\varphi p_0],
\]
where \(P\) is atmospheric pressure, \(c_p=29.1\) J/(mol K) the molar heat capacity of air, \(L=44\) kJ/mol the heat of vaporization, \(T_b\) the bath temperature and \(p_s\) the saturation pressure of water. This gives \(T_b=290\) K. The same room air then has a humidity of 73% relative to the bath. That is still below the 86% limit if \(H/p_0\) is unchanged, so the bath still strengthens, but at 1 wt% only at 0.20 times the isothermal rate. Starting from 298 K, such a bath reaches about 1.03 wt% in the week rather than 1.11, and the changeover for it lies near 65% room humidity rather than 86%. Radiation supplies about as much heat as convection here; including it raises the rate factor to about 0.36, the week's strength to about 1.04 wt% and the changeover to about 73% room humidity.

The rough value of \(H\) matters as well. Doubling it lowers the limit for 1 wt% acid from 86% to 73%. At equal temperatures and 45% humidity the conclusion survives easily. With doubled \(H\) and a fully cooled bath together, almost no margin remains, and the model cannot then decide the sign.

The other corrections are smaller:

- **Unequal diffusion.** An estimate from molecular masses, with equal collision sizes and transfer coefficients proportional to the diffusion coefficients, gives \(\kappa=0.97\). It moves the crossover at 45% humidity from 22.8 to 23.1 wt%.
- **Bulk flow of vapour away from the surface.** It raises the water flux by about 2% and the HF flux by about 1%, moving the limit for 1 wt% acid from 86.2% to 86.5%.
- **Ionization.** About 10% of the HF in the 1 wt% bath is not molecular at the start. This share grows on dilution, as the formula for \((c-h)/h\) shows. Molecular HF is what evaporates. If \(H\) refers to molecular HF, ionization raises the limit for 1 wt% acid to about 87%; if \(H\) is matched to the actual HF pressure over the 1 wt% bath, the week's result is practically unchanged.

None of this makes the vapour harmless. The model gives 37 ppm of HF in the gas at the surface of the 1 wt% bath, well above workplace limits, which are of the order of a few ppm or less. The tank needs its extraction and cover even when its acid is getting stronger. The numerical output below lists the values for the other compositions.

## Table of computed values

```
Bath and air temperature: 298.15 K
Pure-water vapour pressure p0: 24.0 Torr
HF volatility H: 3.0 Torr; b: 4.5 (no unit)
Bath mass: 30.0 kg; surface: 0.10 m2
Water transfer coefficient: 5.0 mm/s
Duration: 7 days; room humidity: 45 %
Azeotrope x: 0.3700; w: 39.48 wt%
w=1 wt%: x=0.00901, y=0.00118, pF=0.0282 Torr, pw=23.779 Torr
w=10 wt%: x=0.09095, y=0.01885, pF=0.4109 Torr, pw=21.389 Torr
w=20 wt%: x=0.18375, y=0.06557, pF=1.2603 Torr, pw=17.962 Torr
w=30 wt%: x=0.27846, y=0.17323, pF=2.9247 Torr, pw=13.959 Torr
w=49 wt%: x=0.46385, y=0.64125, pF=11.2209 Torr, pw=6.278 Torr
Crossover at room humidity: x=0.2098, w=22.77 wt%
Humidity limit, infinite dilution: 87.50 %
Humidity limit, 1 wt%: 86.18 %
Humidity limit, 30 wt%: 26.58 %
Initial HF amount: 14.996 mol
HF lost: 0.483 mol = 3.22 %
Water lost: 3.799 kg = 12.79 %
Final bath mass: 26.191 kg
Final strength: 1.1085 wt%
Relative strength gain: 10.85 %
Dilute exponent alpha: 0.2273 (no unit)
HF/water ratio gain, full: 1.10976 (factor)
HF/water ratio gain, dilute law: 1.11157 (factor)
1 wt% bath after 7 days at 95 % humidity: 0.9795 wt%
30 wt% bath after 7 days in dry air: 31.901 wt%
30 wt% bath after 7 days in room air: 28.807 wt%
Acid constants: Ka=6.8e-04 mol/L, Kbif=4.0 L/mol
Molecular HF: 0.4516 to 0.5008 mol/L
HF2-: 0.01890 to 0.02133 mol/L
Formal HF gain: 1.1085; HF gain: 1.1089; HF2- gain: 1.1289 (factors)
Oxide in fixed dip: 100.0 to 110.9 nm
Formal HF not molecular at start: 9.65 %
Estimated diffusion ratio kappa: 0.9688 (no unit)
Room crossover with this kappa: 23.11 wt%
1 wt% humidity limit if H doubles: 73.28 %
Stefan-flow increase of water flux: 2.33 %
Insulated bath temperature: 290.23 K
Humidity relative to cooled bath: 73.06 %
Cooled/isothermal strengthening rate: 0.196 (ratio)
Oxide batch: 50 wafers, 300 mm, both faces
HF consumed per oxide batch: 0.1553 mol
HF consumption cancelling weekly gain: 1.414 mol
Oxide batches cancelling weekly gain: 9.10
HF in gas at surface: 37.1 ppm
```
